Sidewall profile from a depth-dependent forward range

A straight edge written by an electron beam is blurred by different amounts at different depths in the resist. This guide derives the wall shape that follows, and the development threshold at which the wall is vertical. At each stop, write down your prediction before reading on.

1. Geometry and premises

The resist fills 0 < z < t, with z measured downward from its top surface. A feature with a straight edge along y occupies x < 0, so positive x points outward, into the unexposed side. Let P(x,y) = 1 where the pattern is exposed and P = 0 elsewhere. The dose D is the same in all exposed areas that contribute energy at the edge.

Write the normalised Gaussian of range a as

g(r; a) = exp(−r²/a²)/(πa²).   (1)

Its integral over the plane is 1 for every a. The premises are:

A. Forward electrons deposit the energy density cD ∬ P g(r; α(z)) dx′dy′ at depth z. Here r is the distance from the exposed point (x′,y′) to the point considered, and c is a constant that does not depend on depth.

B. Backscattered electrons deposit η cD ∬ P g(r; β) dx′dy′. The ratio η and the range β do not depend on depth.

C. The feature is wide and its edge is long compared with α, so the forward integral is taken over the half-plane x′ < 0.

D. The backscatter integral is treated as constant across the narrow zone in which the wall lies. Its value there is the local pattern density

ρ = ∬ P g(r; β) dx′dy′, evaluated at the edge x = 0.   (2)

E. The developed wall is the surface on which the deposited energy density equals a fixed value E_d.

The density ρ lies between 0 and 1, because P does and g is normalised. It includes the feature itself and its neighbours, each weighted by distance.

2. The forward plateau

Stop and predict: far inside the feature, does the forward energy density fall with depth because the beam has spread?

It does not. Far inside, the Gaussian in premise A is surrounded by exposed area on all sides, and its integral is 1 whatever the value of α(z). The forward energy density there is cD at every depth. This value is the forward plateau, and it serves as the unit of energy density from here on:

e = E/(cD),   τ = E_d/(cD).   (3)

The threshold τ is thus relative to the forward part alone. The full energy density far inside the feature, with backscatter of the local density ρ, is 1 + ηρ in these units. A larger dose lowers τ, since E_d is fixed.

3. The forward energy across the edge

For the half-plane, the integral over y′ runs from −∞ to ∞. It removes one factor √π α from the normalisation in (1):

∫ g dy′ = exp(−(x−x′)²/α²)/(√π α).   (4)

The remaining integral covers the exposed side x′ < 0. Substitute v = (x − x′)/α. As x′ goes from −∞ to 0, v goes from ∞ to x/α, and dx′ = −α dv. Therefore

e_forward = (1/√π) ∫ from x/α to ∞ of exp(−v²) dv = ½ erfc(x/α) = ½[1 − erf(x/α)].   (5)

The convention is erf(q) = (2/√π) ∫ from 0 to q of exp(−v²) dv, with erfc = 1 − erf.

Check the limits. For x → −∞ the error function tends to −1 and e_forward tends to 1, the plateau. For x → ∞ it tends to 0. At x = 0 it equals ½.

Premise C can be measured. A strip −w < x < 0 has the forward energy ½[erfc(x/α) − erfc((x+w)/α)], so its far edge removes ½ erfc((x+w)/α) from (5). For w = 4α and x ≥ 0 this loss is largest at x = 0, where it is 7.71 × 10⁻⁹ of the plateau.

Adding the backscatter from (2) gives the total

e(x,z) = ½[1 − erf(x/α(z))] + ηρ.   (6)

4. A point shared by all depths

Stop and predict: draw e against x for the top of the resist and for its base, where α is larger. Do the two curves cross, and where?

Set x = 0 in (6). The error function vanishes and

e(0,z) = ½ + ηρ for every z.   (7)

All the curves pass through this one point. Away from it, take α₂ > α₁. For x > 0, x/α₂ is smaller than x/α₁, so erf is smaller and the energy is larger at the depth with range α₂. For x < 0 the inequality reverses. Spreading carries energy from the inside of the edge to the outside and leaves the energy at x = 0 unchanged.

This already suggests what a vertical wall needs: a threshold at the level of the shared point. The next two steps turn the suggestion into a proof.

5. The wall

By premise E, the wall is where e(x,z) = τ. From (6),

½[1 − erf(x/α)] + ηρ = τ.

Multiply by 2 and isolate the error function:

erf(x/α) = 1 + 2ηρ − 2τ.   (8)

Call the right-hand side s. The function erf rises strictly from −1 to 1, so (8) has a solution if and only if −1 < s < 1, and that solution is unique. In terms of the threshold the condition is

ηρ < τ < 1 + ηρ.   (9)

Below this interval the backscatter alone exceeds the threshold and the unexposed side develops as the exposed side does. Above it, the interior of the feature never reaches the threshold. At either end of the interval there is no wall at finite x.

Let inverf(s) denote the number u with erf(u) = s. Within (9) the wall is

x(z) = α(z) inverf(1 + 2ηρ − 2τ).   (10)

Stop and predict: which factor in (10) carries the depth, and which carries the dose?

The depth enters through α(z) alone, since η, ρ and τ do not depend on z. The dose enters through τ alone. The wall is therefore the curve α(z), scaled by one number

u = inverf(1 + 2ηρ − 2τ).   (11)

The sign of u is the sign of s. If τ < ½ + ηρ, then s > 0 and the wall lies outward, at x > 0. If τ > ½ + ηρ, it lies inward.

6. When is the wall vertical?

Suppose α(z) takes different values at two depths z₁ and z₂. A vertical wall requires x(z₁) = x(z₂), which by (10) means

u[α(z₁) − α(z₂)] = 0.

The bracket is not zero, so u = 0. Since erf(0) = 0, this means s = 0, or

τ = ½ + ηρ.   (12)

Conversely, if (12) holds then u = 0 and x(z) = 0 at every depth. For a forward range that varies with depth, the wall is vertical if and only if (12) holds, and it then stands on the designed edge. If α were the same at all depths, (10) would give a vertical wall for every τ within (9), displaced by αu. The "only if" thus rests on the variation of α.

Stop and predict: let α grow with depth and let the feature be overdosed, so that τ < ½ + ηρ. Is the developed region wider at the top or at the base?

Here u > 0, and (10) places the wall farther outward where α is larger, at the base. In a positive resist, where the region above threshold is removed, the opening widens downward and the remaining resist overhangs. In a negative resist, where that region remains, the line has a wider foot. Underdosing makes u negative and reverses both shapes.

7. What this asks of the dose

Insert τ = E_d/(cD) into (12) and solve for the dose:

D_v = E_d/[c(½ + ηρ)].   (13)

The dose for a vertical wall falls as the local density rises. Compare two regions, each of uniform density over many backscatter ranges and each written with one dose throughout. The ratio of their doses is

D_v(ρ)/D_v(ρ_c) = (½ + ηρ_c)/(½ + ηρ).   (14)

Stop and predict: must a correction choose between placing the edge correctly and making the wall vertical?

Equation (10) answers this. Correct placement at any depth with α > 0 means x = 0, hence u = 0, which is the condition for verticality. Within these premises one dose achieves both.

Now let the threshold miss its target slightly. Differentiate erf(u) = s:

(2/√π) exp(−u²) du = ds = −2 dτ.

With x = αu at fixed depth this becomes

dx/dτ = −√π α(z) exp(u²).   (15)

A given threshold error moves the wall in proportion to α(z). It therefore moves the wall by different amounts at the two surfaces of the resist whenever α differs there, and this difference is the lean of the wall.

8. A model for the forward range

The result (10) holds for any α(z) > 0. To draw a wall, a specific function is needed. Consider electrons that enter parallel to z, with a Gaussian spot g(r; α₀). On the way down they receive small, independent, Gaussian angular kicks, equally distributed in the x and y directions. Let κ dz be the mean-square kick, projected on one axis, in a layer dz. The value of κ is taken as constant through the resist.

Stop and predict: with what power of depth does the mean-square displacement grow?

A kick δθ at depth s displaces the electron at depth z by (z − s)δθ, for small angles. Independent kicks add their mean squares, so the variance along x is

σ² = ∫ from 0 to z of κ(z − s)² ds = κz³/3.   (16)

The power is three: the angular variance grows as z, and the lever arm contributes two further powers.

To convert this to a range, use the projected Gaussian (4). Its variance is α²/2. The displacement is a sum of Gaussian variables and is independent of the entry point, so the spot at depth z is again Gaussian and the variances add: α²/2 = α₀²/2 + κz³/3. Hence

α(z) = √(α₀² + 2κz³/3).   (17)

The same holds along y, so the spot keeps the circular form (1) required by premise A.

The slope of the wall follows from (10). Differentiating α² = α₀² + 2κz³/3 gives 2α dα/dz = 2κz², and therefore

dx/dz = uκz²/α(z).   (18)

Stop and predict: where is the wall steepest, and where does it lean most?

At z = 0 the slope dx/dz is zero, so the wall starts vertical at the top surface for every u. To follow its magnitude downward, consider the square of z²/α:

d(z⁴/α²)/dz = z³(4α² − 2κz³)/α⁴ = z³(4α₀² + 2κz³/3)/α⁴ > 0 for z > 0.   (19)

For u ≠ 0 the lean grows all the way down and is greatest at the base.

9. How constant is the backscatter?

Premise D replaces ρ(x) by its value at the edge. The error can be bounded for any pattern. Differentiating the density integral moves the derivative onto the Gaussian:

∂ρ/∂x = ∬ P [2(x′ − x)/β²] g(r; β) dx′dy′.

The integrand can be positive for x′ > x alone. Since P ≤ 1, the largest possible value is obtained by exposing that entire half-plane and nothing else. With v = x′ − x and the y′ integral done as in (4),

|∂ρ/∂x| ≤ ∫ from 0 to ∞ of 2v exp(−v²/β²)/(√π β³) dv = 1/(√π β).   (20)

The negative side gives the same bound by symmetry. Over a lateral distance |x| the backscatter term ηρ therefore changes by at most η|x|/(√π β).

10. Numerical illustration

Take a model of a 150 nm mask resist on quartz, exposed at 50 kV. For this voltage and stack, assume an entry range α₀ = 10 nm, an angular scattering constant κ = 2 × 10⁻⁵ rad² per nm, a backscatter ratio η = 0.6 and a backscatter range β = 8000 nm. The results below are those of this model.

The dose is set so that the wall is vertical in a region of density ρ_c = 0.5. By (12) the threshold is

τ = ½ + ηρ_c = 0.800.

The same dose is then used, without correction, in a region of density ρ = 0.9. The threshold τ stays the same, because it is relative to the forward plateau.

Stop and predict: which way does the wall move, and at which surface does it move farther?

The argument in (10) is

s = 1 + 2ηρ − 2τ = 2η(ρ − ρ_c) = 0.480,

which is positive. Its inverse error function is u = 0.455. The wall moves outward, and farther at the base. Equations (17) and (10) give:

Depth z = 0 nm: α = 10 nm, x = 4.55 nm
Depth z = 50 nm: α = 10.1 nm, x = 4.59 nm
Depth z = 100 nm: α = 10.6 nm, x = 4.84 nm
Depth z = 150 nm: α = 12.0 nm, x = 5.48 nm

The base stands 0.929 nm farther out than the top. The mean slope dx/dz is 0.00619, and the slope at the base from (18) is 0.0170.

Now test premise D. Between x = 0 and the wall at the base, the bound (20) allows the backscatter term to change by at most 2.32 × 10⁻⁴. A rise in ηρ acts in (8) like an equal fall in τ, so (15) converts this change into a first-order wall shift of at most 0.00608 nm. That is less than one hundredth of the lean.

Finally, correct the dose. Equation (14) requires the dose in the denser region to be multiplied by

(½ + ηρ_c)/(½ + ηρ) = 0.769.

The threshold relative to the new, lower plateau becomes 1.04, which equals ½ + ηρ for this region. The argument of inverf is then zero, and the model wall returns to x = 0 at every depth.